## Question

I am modelling a single-layer semiconductor channel that lies on a crystalline dielectric. Both lattices are triangular, their spacings differ slightly, and the dielectric pulls only weakly on the layer. I expected the layer to line up with the dielectric. Instead, the theory of orientational epitaxy due to Novaco and McTague turns the layer by a small angle, and the strength of the pull does not appear in that angle. Why does the layer turn, and where does the angle come from? I would like to see two separate derivations, so that I can check one against the other.

## Answer

The layer turns because a transverse distortion costs less elastic energy than a longitudinal one. When the lattices are aligned, the substrate drives purely longitudinal waves. A small rotation mixes in transverse motion, but it also shortens the wavelength, which costs energy. The best angle balances the two effects. Both scale with the square of the corrugation, so its strength cancels.

### Setup and conventions

The substrate is rigid, with lattice spacing $b$. The layer has one rigid unit per cell, a fixed mean spacing $a$, and in-plane motion only. Its sites are $\mathbf R+\mathbf u(\mathbf R)$, where $\mathbf R$ runs over a perfect triangular lattice turned by $\theta$ from the substrate. A unit at $\mathbf r$ has the substrate energy

$$V(\mathbf r)=v\sum_{j=1}^{3}\cos(\mathbf G_j\cdot\mathbf r+\beta_j),$$

where $\pm\mathbf G_j$ are the six shortest substrate reciprocal vectors, of length $G$. Let $\boldsymbol\tau_j$ be the layer's reciprocal vector turned by $\theta$ from $\mathbf G_j$, and define

$$\mathbf q_j=\mathbf G_j-\boldsymbol\tau_j,\qquad z=\frac{\tau}{G}=\frac ba,\qquad m=\frac ab-1 .$$

Since $\boldsymbol\tau_j\cdot\mathbf R$ is a multiple of $2\pi$, the sites feel $\mathbf G_j$ as a wave with wave vector $\mathbf q_j$.

The layer is an isotropic two-dimensional elastic solid with Lamé constants $\lambda,\mu$, cell area $s$ and mass $M$ per cell. Its sound speeds satisfy $Mc_L^2=s(\lambda+2\mu)$ and $Mc_T^2=s\mu$, so

$$\eta\equiv\frac{c_L^2}{c_T^2}-1=\frac{\lambda+\mu}{\mu}.$$

Stability requires $\mu>0$ and $\lambda+\mu>0$, hence $\eta>0$. I take $z\neq1$, $\mathbf q_j$ short enough for linear sound dispersion, and orientations within a twelfth of a turn of alignment. For an incommensurate layer, the average of $V(\mathbf R)$ is zero, so the orientation energy begins at second order in $v$.

The three waves have different wave vectors, so their cross terms average to zero. By symmetry their energies are equal. I therefore follow one wave and drop the index $j$.

### Derivation 1: minimise the response energy

**Step 1: the energy.** To first order, the substrate force on the sites is $v\mathbf G\sin(\mathbf q\cdot\mathbf R+\beta)$. Resolve it along the longitudinal and transverse polarisations $\mathbf e_L,\mathbf e_T$. A static force drives each mode to an amplitude equal to force divided by $M\omega_l^2$, with $\omega_l=c_lq$. The energy of a linearly responding system is minus half the mean of force times displacement. For three waves, the energy per cell is

$$E(\theta)=-\frac{3v^2}{4M}\sum_{l=L,T}\frac{(\mathbf G\cdot\mathbf e_l)^2}{c_l^2q^2}.$$

**Step 2: one variable.** Put $w=G^2/q^2$. From $\boldsymbol\tau=\mathbf G-\mathbf q$ we have $2\,\mathbf G\cdot\mathbf q=q^2+G^2-\tau^2$, so

$$\frac{(\mathbf G\cdot\mathbf e_L)^2}{q^2}=\frac14\left[1+(1-z^2)w\right]^2 .$$

The two squared projections add up to $G^2$. Therefore

$$E=-\frac{3v^2}{4Mc_L^2}\,f(w),\qquad f(w)=(1+\eta)w-\frac{\eta}{4}\left[1+(1-z^2)w\right]^2 .$$

**Step 3: the maximum of $f$.** This function is a downward parabola in $w$. Setting $f'(w)=0$ gives

$$\frac{q^2}{G^2}=\frac1w=\frac{\eta(1-z^2)^2}{2+\eta(1+z^2)} .$$

The triangle formed by $\mathbf G$, $\boldsymbol\tau$ and $\mathbf q$ gives $q^2/G^2=1+z^2-2z\cos\theta$. Solving for the angle,

$$\boxed{\cos\theta=\frac{1+z^2(1+2\eta)}{z\left[2+\eta(1+z^2)\right]}}$$

**Step 4: when it applies.** Subtracting this from 1 gives

$$1-\cos\theta=\frac{(1-z)^2(\eta z-1)}{z\left[2+\eta(1+z^2)\right]} .$$

A nonzero real angle thus needs $\eta z>1$. If $\eta z\le1$, the peak of the parabola lies at or beyond the largest accessible value $w=1/(1-z)^2$. That value belongs to $\theta=0$, so the layer stays aligned.

**Step 5: small misfit.** As $m\to0$, the left side becomes $\theta^2/2$ and the right side becomes $m^2(\eta-1)/[2(\eta+1)]$. For $\eta>1$,

$$\boxed{|\theta|=|m|\sqrt{1-\frac{2c_T^2}{c_L^2}}=|m|\sqrt{\frac{\lambda}{\lambda+2\mu}}}$$

Both signs of $\theta$ have the same energy. The factor $v^2$ multiplies the whole energy, so the angle does not depend on it as long as $v\ne0$.

### Derivation 2: balance the forces, then balance the twist

This route never constructs the minimised energy $E(\theta)$. It treats the wave's amplitude and the layer's orientation as separate unknowns and requires equilibrium in each.

**Step 1: a frozen wave.** Take $\mathbf u=\mathbf A\sin(\mathbf q\cdot\mathbf R+\beta)$. Expand $V$ to first order in $\mathbf u$ and average over the sites, using Hooke's law for the elastic part. Per cell and per wave,

$$\varepsilon(\mathbf A,\theta)=-\frac v2\,\mathbf G\cdot\mathbf A+\frac s4\left[(\lambda+2\mu)(\mathbf q\cdot\mathbf A)^2+\mu(\mathbf q\times\mathbf A)^2\right],$$

where the cross product means its component normal to the layer.

**Step 2: force balance.** Let the subscripts $L$ and $T$ denote components along $\mathbf q$ and a quarter turn anticlockwise from it. Varying $\mathbf A$ gives

$$A_L=\frac{vG_L}{s(\lambda+2\mu)q^2},\qquad A_T=\frac{vG_T}{s\mu q^2}.$$

**Step 3: twist balance.** Now turn the layer by $d\theta$ with $\mathbf A$ and $\mathbf G$ fixed. The substrate term does not change, so the elastic energy of the frozen wave must be stationary by itself. With $\mathbf q'=d\mathbf q/d\theta$,

$$(\lambda+2\mu)(\mathbf q\cdot\mathbf A)(\mathbf q'\cdot\mathbf A)+\mu(\mathbf q\times\mathbf A)(\mathbf q'\times\mathbf A)=0 .$$

By force balance, the factors $(\lambda+2\mu)\,\mathbf q\cdot\mathbf A$ and $\mu\,\mathbf q\times\mathbf A$ are $vG_L/(sq)$ and $vG_T/(sq)$. The condition reduces to

$$G_L(\mathbf q'\cdot\mathbf A)+G_T(\mathbf q'\times\mathbf A)=0 .$$

Rotating $\boldsymbol\tau=(G_L-q,\;G_T)$ gives $\mathbf q'=(G_T,\;q-G_L)$. Substitution yields

$$A_LG_T(2G_L-q)=A_TX,\qquad X\equiv G_L^2-G_T^2-qG_L .$$

**Step 4: remove the amplitudes.** Insert $A_L$ and $A_T$. One solution is $G_T=0$, the aligned layer. Otherwise divide by $G_T$ and use $2G_L^2-qG_L=G^2+X$. This gives $G^2+X=(1+\eta)X$, or

$$\eta X=G^2 .$$

**Step 5: return to the angle.** Write $y=z\cos\theta$. Then $qG_L=\mathbf q\cdot\mathbf G=G^2(1-y)$ and $q^2=G^2(1+z^2-2y)$, so the twist condition reads

$$\frac{2(1-y)^2}{1+z^2-2y}-2+y=\frac1\eta .$$

After multiplying out, the terms in $y^2$ cancel, leaving

$$y\left[2+\eta(1+z^2)\right]=1+z^2(1+2\eta),$$

which is the first boxed formula again.

**Step 6: which solution is stable?** With the forces balanced, the energy slope is

$$\frac{d\varepsilon}{d\theta}=-\frac{v^2}{2s(\lambda+2\mu)}\,\frac{G^4}{q^4}\,z\sin\theta\left(\frac{\eta X}{G^2}-1\right).$$

Near alignment $X/G^2\to z$. If $\eta z>1$, the energy therefore falls as the layer starts to turn in either direction, and the aligned solution is unstable.

**Step 7: a shortcut for small misfit.** Let $\varphi$ be the angle between the lines of $\mathbf q$ and $\mathbf G$. For $q\ll G$ the twist condition becomes $\cos2\varphi=1/\eta$. The components of $\mathbf q$ along and across $\mathbf G$ have magnitudes $G|m|$ and $G|\theta|$ to leading order, so

$$\frac{\theta^2}{m^2}=\tan^2\varphi=\frac{1-\cos2\varphi}{1+\cos2\varphi}=\frac{\eta-1}{\eta+1},$$

in agreement with the second boxed formula.

### The Cauchy solid and Poisson's ratio

Suppose nearest neighbours are joined by unstressed central springs of stiffness $k$. For long waves, the sum over the three bond directions $\mathbf n$ is

$$ka^2\sum_{\mathbf n}(\mathbf q\cdot\mathbf n)^2\,\mathbf n\mathbf n^{T}=\frac{3ka^2}{8}\left(q^2\,\mathbf 1+2\mathbf q\mathbf q^{T}\right).$$

The longitudinal eigenvalue is three times the transverse one. Thus $c_L^2=3c_T^2$, $\lambda=\mu$ and $\eta=2$, which gives $|\theta|=|m|/\sqrt3$.

More generally, pull the layer along $x$ and leave it free along $y$. Zero stress along $y$ means $\lambda(e_{xx}+e_{yy})+2\mu e_{yy}=0$, so Poisson's ratio is $\nu=\lambda/(\lambda+2\mu)$. The small-misfit law is then $|\theta|=|m|\sqrt\nu$ for $\nu>0$.

### Numbers for a model channel

Take a model channel with assumed spacings $a=$ 0.32 nm and $b=$ 0.31 nm, assumed Lamé constants $\lambda=$ 40 N/m and $\mu=$ 50 N/m, and an assumed corrugation amplitude $v=$ 5 meV.

| Quantity | Value |
|---|---|
| Lattice ratio $z$ | 0.9688 |
| Misfit $m$ | 3.23 % |
| $\eta$ | 1.80 |
| $\eta z$ | 1.74 |
| Angle, full formula | 0.947 degrees |
| Angle, small-misfit formula | 0.988 degrees |
| Moiré period, aligned | 9.92 nm |
| Moiré period, turned | 8.80 nm |
| Energy gained by turning, per cell | 0.0196 meV |

The moiré period is $bG/q$, because the vectors $\pm\mathbf q_j$ form a triangular set just as $\pm\mathbf G_j$ do. Turning the layer shortens this period.

Linear response requires $|\mathbf G\cdot\mathbf u|\ll1$. Here one wave contributes an amplitude $\mathbf G\cdot\mathbf A=vf/(Mc_L^2)=$ 0.0713, which is below 1/10. Within linear response, doubling $v$ doubles this amplitude and quadruples the energy gain, but leaves the angle unchanged.

### What each route assumes

Both routes use the setup above: a rigid substrate with one shell of Fourier components, a layer of fixed mean density, isotropic elasticity, and a response linear in $v$. Thermal motion is left out.

- **Derivation 1** assumes that the layer's harmonic modes are known and that both sound branches are linear at $\mathbf q$. It compares energies over the whole allowed range of $w$, so it identifies the lowest-energy orientation in that range.
- **Derivation 2** assumes a sinusoidal displacement and Hooke's law, without using mode frequencies. It requires equilibrium with respect to amplitude and orientation separately. This finds stationary orientations, and the slope in Step 6 is needed to decide their stability.